# LO-phonon scattering between subbands: exchanged momentum and the envelope form factor: verification in Python

```python
# RESULT UNDER TEST: LO-phonon scattering between subbands i and f,
#   W = P * n * < F(Q)/Q >,  P = e^2 m w (1/eps_inf - 1/eps_s)/(4 eps0 hbar^2)
#   F(Q) = double integral of rho(z) rho(z') exp(-Q|z-z'|), rho = psi_i psi_f
# n = N+1 (emission) or N (absorption), N = Bose number, w = phonon frequency,
# Q = exchanged in-plane wavevector, < > = average over the scattering angle.
# Program units: nm, eV, s. Bulk phonons, parabolic in-plane bands.
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.signal import lfilter

# Rough typical values for GaAs wells and AlGaAs barriers (Al share near 0.45)
m_well, m_barrier = 0.067, 0.104
phonon, eps_inf, eps_s = 0.036, 10.9, 12.9
offset, field, temperature = 0.39, 0.005, 300.0   # eV, V/nm, K
sheet_density, period = 4e11, 45.0                # cm^-2, nm
kane = 0.6                                        # nonparabolicity, 1/eV
h = 0.05                                          # grid step, nm
left_pad, right_pad = 10.0, 8.0

hbar = sc.hbar / sc.e
kT = sc.k * temperature / sc.e
free_kin = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
kin = free_kin / m_well                           # hbar^2/(2m), eV nm^2
e2eps = sc.e / sc.epsilon_0 * 1e9                 # e^2/eps0, eV nm
polar = 1 / eps_inf - 1 / eps_s
bose = 1 / np.expm1(phonon / kT)
P = e2eps * (phonon / hbar) * polar / (8 * kin)   # 1/(nm s)


def structure(last_well, last_barrier=1.1):
    layers = [(left_pad, False), (2.0, True), (1.1, False), (5.5, True),
              (last_barrier, False), (last_well, True), (right_pad, False)]
    well = np.concatenate([np.full(int(round(t / h)), w) for t, w in layers])
    z = (np.arange(well.size) + 0.5) * h - left_pad
    return z, well, np.where(well, 0.0, offset) - field * z


def levels(well, potential, mass_in_barrier=m_well):
    mass = np.where(well, m_well, mass_in_barrier)
    padded = np.concatenate([[mass[0]], mass, [mass[-1]]])
    hop = free_kin * 2 / (padded[1:] + padded[:-1]) / h**2
    energy, psi = eigh_tridiagonal(hop[:-1] + hop[1:] + potential, -hop[1:-1],
                                   select='i', select_range=(0, 2))
    return energy, psi / np.sqrt(h)


def smeared(rho, Q):
    """Integral of exp(-Q|z-z'|) rho(z') over z', by two recursive sweeps."""
    a = np.exp(-Q * h)
    forward = lfilter([1.0], [1.0, -a], rho)
    backward = lfilter([1.0], [1.0, -a], rho[::-1])[::-1]
    return h * (forward + backward - rho)


def form(rho, Q):
    return h * np.sum(rho * smeared(rho, Q))


def ratio_fourier(rho, z, step, Q, q_debye=0.0):
    """F/Q from the phonon wavevector integral, optionally with static Debye screening."""
    dq = 0.005
    qz = np.arange(0, 6, dq)
    G2 = np.abs(np.exp(1j * np.outer(qz, z)) @ rho * step)**2
    q2 = qz**2 + Q**2
    y = G2 * q2 / (q2 + q_debye**2)**2
    return 2 / np.pi * dq * (y.sum() - 0.5 * y[0])


Q_table = np.linspace(1e-3, 3.0, 500)


def ratio_spline(rho):
    return CubicSpline(Q_table, [form(rho, Q) / Q for Q in Q_table])


angles = (np.arange(48) + 0.5) * np.pi / 48


def rate(k, gap, ratio, emission):
    """Rate at initial wavevector k; gap = E_i - E_f."""
    k = np.atleast_1d(k).astype(float)
    kf2 = k**2 + (gap - phonon if emission else gap + phonon) / kin
    is_open = kf2 >= 0
    kf = np.sqrt(np.where(is_open, kf2, 0.0))
    Q2 = (k**2 + kf**2)[:, None] - 2 * (k * kf)[:, None] * np.cos(angles)
    mean = ratio(np.sqrt(np.maximum(Q2, 0))).mean(axis=1)
    return np.where(is_open, P * (bose + 1 if emission else bose) * mean, 0.0)


E_grid = (np.arange(8000) + 0.5) * 15 * kT / 8000
boltzmann = np.exp(-E_grid / kT)
boltzmann /= boltzmann.sum()


def thermal(gap, ratio):
    k = np.sqrt(E_grid / kin)
    return sum(np.sum(boltzmann * rate(k, gap, ratio, em)) for em in (True, False))


# Infinite well, levels 1 and 2: closed form against Fourier quadrature
def closed_form(Q, L):
    a = 1 / (Q**2 + (np.pi / L)**2)
    b = 1 / (Q**2 + (3 * np.pi / L)**2)
    S = 2 * Q / L * (a - b)
    return Q / L * (a + b) - S**2 * (1 + np.exp(-Q * L)) / 2


L_test = 10.0
z_box = (np.arange(1000) + 0.5) * L_test / 1000
rho_box = 2 / L_test * np.sin(np.pi * z_box / L_test) * np.sin(2 * np.pi * z_box / L_test)
for QL in (0.5, 2.0, 8.0):
    Q = QL / L_test
    numeric = Q * ratio_fourier(rho_box, z_box, L_test / 1000, Q)
    assert abs(numeric / closed_form(Q, L_test) - 1) < 2e-3
assert abs(closed_form(1e-4, 1.0) / 1e-4 / (10 / (9 * np.pi**2)) - 1) < 1e-3
assert abs(closed_form(400.0, 1.0) * 400 / 2 - 1) < 2e-3
peak = minimize_scalar(lambda x: -closed_form(x, 1.0), bounds=(0.1, 20), method='bounded')

# Choose the last well so that levels 2 and 1 lie just above phonon resonance
candidates = []
for width in np.arange(45, 66) / 10:
    _, well_try, pot_try = structure(width)
    E_try, _ = levels(well_try, pot_try)
    if E_try[1] - E_try[0] >= phonon + 0.002:
        candidates.append((E_try[1] - E_try[0], width))
last_width = min(candidates)[1]
z, well, potential = structure(last_width)
E, psi = levels(well, potential)

# Same energies from a sine basis
D = z.size * h
orders = np.arange(1, 161)
sines = np.sqrt(2 / D) * np.sin(np.outer(z + left_pad, orders) * np.pi / D)
H = np.diag(kin * (orders * np.pi / D)**2) + h * sines.T @ (potential[:, None] * sines)
E_sine = eigh(H, eigvals_only=True)[:3]
assert np.max(np.abs(E_sine - E)) < 3e-4

pairs = {'3-2': (2, 1), '3-1': (2, 0), '2-1': (1, 0)}
cubed_distance = np.abs(z[:, None] - z[None, :])**3
data = {}
for name, (i, f) in pairs.items():
    rho = psi[:, i] * psi[:, f]
    gap = E[i] - E[f]
    Q0 = np.sqrt((gap - phonon) / kin)
    spline = ratio_spline(rho)
    values = spline(Q_table)
    assert np.all(np.diff(values) < 0)
    assert np.all(np.diff(Q_table**2 * values) > 0)
    assert abs(ratio_fourier(rho, z, h, Q0) / (form(rho, Q0) / Q0) - 1) < 3e-3
    # small-Q law through second order; the dipole may nearly cancel,
    # so the second-order term is needed to resolve the dipole term
    Phi = np.cumsum(rho) * h
    resonant = 2 * h * np.sum(Phi**2)
    dipole = h * np.sum(z * rho)
    second = -h**2 * (rho @ cubed_distance @ rho) / 6
    Qs = 3e-4
    error = form(rho, Qs) / Qs - (resonant - Qs * dipole**2 + Qs**2 * second)
    assert abs(error) < 0.1 * Qs * dipole**2, (name, error, dipole, second)
    # field energy: inside the grid plus exponential tails outside it
    phi = smeared(rho, Q0) / (2 * Q0)
    density = np.gradient(phi, h)**2 + Q0**2 * phi**2
    tails = Q0 * (phi[0]**2 + phi[-1]**2)
    total = form(rho, Q0) / (2 * Q0)
    assert abs((h * density.sum() + tails) / total - 1) < 1e-2
    data[name] = dict(rho=rho, gap=gap, Q=Q0, F=form(rho, Q0), ratio=spline,
                      resonant=resonant, dipole=abs(dipole), second=second,
                      outside=1 - h * density[well].sum() / total,
                      em=rate(0, gap, spline, True)[0],
                      ab=rate(0, gap, spline, False)[0], th=thermal(gap, spline))

# Whole emission rate from a golden-rule sum over discrete phonon modes
d = data['3-2']
k_start, dq, Lz, sigma = 0.1, 0.0025, 120.0, 0.002
k_end = np.sqrt(k_start**2 + (d['gap'] - phonon) / kin)
count = int((k_start + k_end + 0.05) / dq)
axis = (np.arange(-count, count) + 0.5) * dq
qx, qy = np.meshgrid(axis, axis)
mismatch = d['gap'] - phonon + kin * (k_start**2 - (k_start - qx)**2 - qy**2)
delta = np.exp(-mismatch**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
keep = delta > 1e-9
Q2_modes, delta = (qx**2 + qy**2)[keep], delta[keep]
mode_sum = 0.0
for n in range(-96, 97):
    qz = 2 * np.pi * n / Lz
    G2 = abs(h * np.sum(d['rho'] * np.exp(1j * qz * z)))**2
    mode_sum += G2 * np.sum(delta / (Q2_modes + qz**2))
volume = (2 * np.pi / dq)**2 * Lz
W_modes = 2 * np.pi / hbar * e2eps * phonon * polar / (2 * volume) * (bose + 1) * mode_sum
W_formula = rate(k_start, d['gap'], d['ratio'], True)[0]
assert abs(W_modes / W_formula - 1) < 5e-3

# Detailed balance of Maxwell-averaged rates between levels 2 and 1
t = data['2-1']
upward = thermal(-t['gap'], t['ratio'])
assert abs(upward / t['th'] / np.exp(-t['gap'] / kT) - 1) < 5e-3

# Intrasubband contrast: F tends to one, so F/Q diverges
rho11 = psi[:, 0]**2
assert abs(form(rho11, 1e-4) - 1) < 2e-3
assert form(rho11, 1e-4) / 1e-4 > 100 * t['resonant']

# Envelope effect on F/Q at fixed Q, not a rate: widen the last barrier
barrier_scan = []
for thickness in (1.1, 2.1, 3.1):
    _, w2, v2 = structure(last_width, thickness)
    _, p2 = levels(w2, v2)
    barrier_scan.append((thickness, form(p2[:, 1] * p2[:, 0], t['Q']) / t['Q']))
assert barrier_scan[0][1] > barrier_scan[1][1] > barrier_scan[2][1]

# Sizes of neglected effects
E_heavy, psi_heavy = levels(well, potential, m_barrier)
heavy = {}
for name, (i, f) in pairs.items():
    gap = E_heavy[i] - E_heavy[f]
    heavy[name] = (gap, thermal(gap, ratio_spline(psi_heavy[:, i] * psi_heavy[:, f])))
q_debye = np.sqrt(e2eps * sheet_density * 1e-14 / period / (eps_s * kT))
for name, (i, f) in pairs.items():
    d = data[name]
    base = d['F'] / d['Q']
    d['screen'] = ratio_fourier(d['rho'], z, h, d['Q'], q_debye) / base
    local_f = E[f] + field * h * np.sum(z * psi[:, f]**2)
    local_end = local_f + d['gap'] - phonon
    Q_np = d['Q'] * np.sqrt(1 + kane * (local_end + local_f))
    d['nonpar'] = (1 + 2 * kane * local_end) * d['ratio'](Q_np) / base
states = kT / (2 * np.pi * kin) * 1e14            # m kT/(pi hbar^2), cm^-2
fugacity = np.expm1(sheet_density / states)
blocking = 1 / (1 + np.exp((t['gap'] - phonon) / kT) / fugacity)
right_edge = z[well][-1] + h / 2
escape = offset - field * right_edge - E[2]

print(f"Inputs: masses {m_well}, {m_barrier} m_e; phonon {phonon*1e3:.0f} meV")
print(f"eps_inf {eps_inf}, eps_s {eps_s}; offset {offset*1e3:.0f} meV")
print(f"Field {field*1e4:.0f} kV/cm; temperature {temperature:.0f} K; kT {kT*1e3:.2f} meV")
print(f"Wells 2.0, 5.5, {last_width:.1f} nm; both inner barriers 1.1 nm")
print(f"Bose number N {bose:.4f}; prefactor P {P*1e-12:.3f} 1/(ps nm)")
print("Infinite well 1-2: QL, F, F/(QL), all dimensionless")
for QL in (0.1, 1.0, 3.0, 10.0):
    F = closed_form(QL, 1.0)
    print(f"  {QL:5.1f} {F:.5f} {F/QL:.5f}")
print(f"Infinite well: F is largest at QL {peak.x:.2f}, where F = {-peak.fun:.4f}")
print("Levels 1,2,3: " + ", ".join(f"{x*1e3:.1f}" for x in E) + " meV")
print(f"Photon 3-2 wavelength {sc.h*sc.c/sc.e/data['3-2']['gap']*1e6:.2f} um")
print("Pair: gap meV, Q 1/nm, F, F/Q nm (emission from k=0)")
for name, d in data.items():
    print(f"  {name}: {d['gap']*1e3:.1f}, {d['Q']:.4f}, {d['F']:.4f}, {d['F']/d['Q']:.4f}")
print("Pair: F/Q limit at Q=0 nm, dipole length nm, Q^2 coefficient nm^3")
for name, d in data.items():
    print(f"  {name}: {d['resonant']:.4f}, {d['dipole']:.4f}, {d['second']:.3f}")
print("Pair: emission, absorption at k=0, thermal total, all 1/ps")
for name, d in data.items():
    print(f"  {name}: {d['em']*1e-12:.4f}, {d['ab']*1e-12:.4f}, {d['th']*1e-12:.4f}")
W3 = data['3-2']['th'] + data['3-1']['th']
print(f"Thermal lifetimes against decay to lower levels: level 3 {1e12/W3:.3f} ps, level 2 to 1 {1e12/t['th']:.3f} ps")
print(f"Thermal 3-2 time {1e12/data['3-2']['th']:.3f} ps")
print(f"Population ratio n2/n3 without backfilling {data['3-2']['th']/t['th']:.3f}")
print(f"2-1 envelopes at Q of 3-2: F/Q {t['ratio'](data['3-2']['Q']):.4f} nm")
print(f"Intrasubband 1-1 at Q of 2-1: F/Q {form(rho11,t['Q'])/t['Q']:.3f} nm")
print("Last barrier nm, F/Q of 2-1 in nm at fixed Q")
for thickness, value in barrier_scan:
    print(f"  {thickness:.1f}, {value:.4f}")
print(f"Mode sum {W_modes*1e-12:.4f}, formula {W_formula*1e-12:.4f} 1/ps (3-2, k=0.1/nm)")
print(f"Thermal up/down rate ratio 1-2: {upward/t['th']:.4f}")
print("Heavy barrier mass in envelopes and gaps only: pair, gap meV, thermal total 1/ps")
for name, (gap, value) in heavy.items():
    print(f"  {name}: {gap*1e3:.1f}, {value*1e-12:.4f}")
print(f"Sheet density {sheet_density:.1e} cm^-2, period {period:.0f} nm, Kane {kane}/eV")
print(f"Debye wavevector {q_debye:.4f} 1/nm")
print("Pair: estimated rate factors static Debye screening, nonparabolicity; barrier field share")
for name, d in data.items():
    print(f"  {name}: {d['screen']:.3f}, {d['nonpar']:.3f}, {d['outside']:.3f}")
print(f"Final-state occupation if all electrons sit in level 1: {blocking:.3f}")
print(f"Collision width hbar*W of 2-1 emission {hbar*t['em']*1e3:.2f} meV")
print(f"Level 3 below right barrier edge {escape*1e3:.1f} meV, or {escape/kT:.2f} kT")
print("every check passed")
```

Output:

```
Inputs: masses 0.067, 0.104 m_e; phonon 36 meV
eps_inf 10.9, eps_s 12.9; offset 390 meV
Field 50 kV/cm; temperature 300 K; kT 25.85 meV
Wells 2.0, 5.5, 4.9 nm; both inner barriers 1.1 nm
Bose number N 0.3306; prefactor P 3.094 1/(ps nm)
Infinite well 1-2: QL, F, F/(QL), all dimensionless
    0.1 0.01094 0.10939
    1.0 0.08524 0.08524
    3.0 0.15508 0.05169
   10.0 0.14108 0.01411
Infinite well: F is largest at QL 4.91, where F = 0.1674
Levels 1,2,3: 22.7, 67.3, 210.2 meV
Photon 3-2 wavelength 8.68 um
Pair: gap meV, Q 1/nm, F, F/Q nm (emission from k=0)
  3-2: 142.9, 0.4335, 0.0697, 0.1608
  3-1: 187.5, 0.5161, 0.0574, 0.1111
  2-1: 44.6, 0.1229, 0.1487, 1.2100
Pair: F/Q limit at Q=0 nm, dipole length nm, Q^2 coefficient nm^3
  3-2: 0.8997, 2.3146, 21.423
  3-1: 0.2981, 0.0252, -4.351
  2-1: 2.0287, 3.0265, 26.054
Pair: emission, absorption at k=0, thermal total, all 1/ps
  3-2: 0.6621, 0.1208, 0.7321
  3-1: 0.4575, 0.0907, 0.5155
  2-1: 4.9818, 0.5217, 3.9394
Thermal lifetimes against decay to lower levels: level 3 0.802 ps, level 2 to 1 0.254 ps
Thermal 3-2 time 1.366 ps
Population ratio n2/n3 without backfilling 0.186
2-1 envelopes at Q of 3-2: F/Q 0.4329 nm
Intrasubband 1-1 at Q of 2-1: F/Q 5.544 nm
Last barrier nm, F/Q of 2-1 in nm at fixed Q
  1.1, 1.2100
  2.1, 0.9319
  3.1, 0.3064
Mode sum 0.6500, formula 0.6500 1/ps (3-2, k=0.1/nm)
Thermal up/down rate ratio 1-2: 0.1783
Heavy barrier mass in envelopes and gaps only: pair, gap meV, thermal total 1/ps
  3-2: 141.7, 0.6523
  3-1: 179.7, 0.3641
  2-1: 38.0, 3.9294
Sheet density 4.0e+11 cm^-2, period 45 nm, Kane 0.6/eV
Debye wavevector 0.0694 1/nm
Pair: estimated rate factors static Debye screening, nonparabolicity; barrier field share
  3-2: 0.971, 1.134, 0.268
  3-1: 0.981, 1.158, 0.200
  2-1: 0.871, 1.074, 0.365
Final-state occupation if all electrons sit in level 1: 0.346
Collision width hbar*W of 2-1 emission 3.28 meV
Level 3 below right barrier edge 106.8 meV, or 4.13 kT
every check passed
```
